CONCURRENT FIRST- AND SECOND-ORDER DECAY: VACANCIES IN A QUENCHED GOLD CONTACT FILM

A quenched film holds surplus vacancies. A single vacancy can vanish at a sink, which is a first-order loss, or it can meet another vacancy and form a divacancy, which is a second-order loss. This page derives the number of single vacancies left at time t and the share that each channel has taken.


1. Premises and conventions

n(t) is the number of single vacancies per volume, with n(0) = n0 > 0. The premises are:

(a) The vacancies are spread evenly through the film, so one number n describes them. The film faces let no vacancies through.

(b) Sinks inside the film are spread evenly, do not fill up, and absorb vacancies without emitting any. Each single vacancy is lost to them with a constant probability per time k1 > 0.

(c) Two single vacancies that meet form a divacancy. A divacancy does not break up and does not capture single vacancies.

(d) The temperature is constant during the decay, so the rate coefficients are constant.

The coefficient k2 > 0 is defined by the loss of single vacancies: pairing removes k2 n² single vacancies per volume and time. Each pairing event removes two of them, so divacancies form at the rate k2 n²/2. The unit of k1 is 1/time and that of k2 is volume/time.

Adding the two losses gives the rate equation

  −dn/dt = k1 n + k2 n²    (1)

The ratio of the two loss terms at the start is the dimensionless number

  y = k2 n0² / (k1 n0) = k2 n0/k1    (2)


2. Solving the rate equation

The right-hand side of (1) is a polynomial in n, so solutions with different starting values cannot meet (Picard–Lindelöf theorem). Since n = 0 is itself a solution, a solution that starts at n0 > 0 stays positive. Division by n is therefore allowed at every finite time.

Set u = 1/n. The chain rule and (1) give

  du/dt = −(1/n²) dn/dt = (k1 n + k2 n²)/n² = k1 u + k2    (3)

The nonlinear equation for n has become a linear one for u. Move k1 u to the left and multiply by exp(−k1 t). The left side is then the derivative of a product:

  d/dt [u exp(−k1 t)] = k2 exp(−k1 t)    (4)

Integrate from 0 to t, with u(0) = 1/n0:

  u exp(−k1 t) − 1/n0 = (k2/k1) [1 − exp(−k1 t)]    (5)

Solve for u and take the reciprocal:

  n = exp(−k1 t) / {1/n0 + (k2/k1) [1 − exp(−k1 t)]}    (6)

Multiplying numerator and denominator by k1 n0 gives the decay law:

  n(t) = k1 n0 exp(−k1 t) / {k1 + k2 n0 [1 − exp(−k1 t)]}    (7)

With the abbreviation

  G(t) = 1 + y [1 − exp(−k1 t)]    (8)

the same law reads

  n(t)/n0 = exp(−k1 t)/G(t)    (9)


3. Limits of the decay law

Sinks alone. For k2 → 0 the function G tends to 1, and (9) becomes n = n0 exp(−k1 t).

Pairing alone. For k1 → 0 at fixed t, the quotient [1 − exp(−k1 t)]/k1 tends to t. Hence G tends to 1 + k2 n0 t, and

  n = n0/(1 + k2 n0 t)    (10)

Late times. For t → ∞ at fixed k1 > 0, G tends to 1 + y, so n approaches

  n0 exp(−k1 t)/(1 + y)    (11)

The late decay is exponential with the sink coefficient k1. Pairing enters it through the reduced prefactor n0/(1 + y). A straight line fitted to ln n at late times thus has the slope −k1, and its intercept at t = 0 lies below ln n0 by ln(1 + y).


4. Half-life and change of the leading channel

Write x = exp(−k1 t). Setting n = n0/2 in (9) gives 2x = 1 + y − y x, hence x = (1 + y)/(2 + y) and

  t½ = (1/k1) ln[(2 + y)/(1 + y)]    (12)

For y > 0 the argument of the logarithm is smaller than 2, so the half-life is shorter than the value (ln 2)/k1 for sinks alone.

The two losses in (1) are equal when n = k1/k2, that is, when n/n0 = 1/y. If y > 1, the decay starts with pairing as the faster loss and passes through this point. Inserting n/n0 = 1/y in (9) gives y x = 1 + y − y x, hence x = (1 + y)/(2y) and

  t× = (1/k1) ln[2y/(1 + y)]    (13)

After t× the sinks are the faster loss, because n keeps falling and the ratio k2 n/k1 falls with it. If y < 1, the sinks are the faster loss from the start.


5. Yield of each channel

Let φ1(t) be the fraction of the initial vacancies that have gone to sinks as single vacancies by time t, and φ2(t) the fraction that have gone into divacancies:

  φ1(t) = (1/n0) ∫₀ᵗ k1 n dt′,  φ2(t) = (1/n0) ∫₀ᵗ k2 n² dt′    (14)

Integrating (1) and dividing by n0 gives the balance

  n(t)/n0 + φ1(t) + φ2(t) = 1    (15)

To find φ1, differentiate (8): dG/dt = y k1 exp(−k1 t). With (9), the integrand of φ1 becomes

  k1 n/n0 = k1 exp(−k1 t)/G = (1/y) (dG/dt)/G    (16)

This is the derivative of (ln G)/y. Since G(0) = 1 and ln 1 = 0,

  φ1(t) = (1/y) ln{1 + y [1 − exp(−k1 t)]}    (17)

For t → ∞ the exponential vanishes. The final yield of the first-order channel is

  φ1(∞) = ln(1 + y)/y    (18)

From (11), n(∞) = 0, so the balance (15) gives the final yield of the second-order channel:

  φ2(∞) = 1 − ln(1 + y)/y    (19)

Two vacancies make one divacancy, so the final number of divacancies formed per volume is n0 φ2(∞)/2.


6. The same yield without the time law

The final yield also follows from comparing the two losses at each value of n. While n falls by a small amount, the sinks take the fraction k1 n/(k1 n + k2 n²) = k1/(k1 + k2 n) of that amount. Over the whole decay n runs from n0 to 0, so

  φ1(∞) = (1/n0) ∫₀ⁿ⁰ k1/(k1 + k2 n) dn    (20)

where the upper limit is n0. With s = n/n0 this becomes

  φ1(∞) = ∫₀¹ ds/(1 + y s) = ln(1 + y)/y    (21)

in agreement with (18). The integral form shows three properties.

First, for each s > 0 the integrand falls as y rises. The sink yield therefore decreases steadily with y, from 1 at y → 0 to 0 at y → ∞.

Second, for small y the integrand is 1 − y s to first order, so φ1(∞) ≈ 1 − y/2. The pairing yield starts as y/2 and not as y, because the average of s over the decay is 1/2.

Third, there is one value of y at which the two channels share the vacancies equally. Solving ln(1 + y)/y = 1/2 numerically gives y = 2.51. At y = 1, where the initial rates are equal, the sinks end up with the fraction ln 2 = 0.693. Equal initial rates thus do not mean equal yields: pairing slows down relative to the sinks as the vacancies become fewer.

The absolute number lost to sinks per volume is

  n0 φ1(∞) = (k1/k2) ln(1 + k2 n0/k1)    (22)

It rises with n0, but doubling n0 adds (k1/k2) ln[(1 + 2y)/(1 + y)], where y belongs to the smaller n0. This is less than (k1/k2) ln 2. Whatever the starting value, a doubling of the quenched-in vacancies raises the sink loss by less than this fixed amount; the rest of the added vacancies go into divacancies.


7. Rate coefficients from diffusion

The two coefficients can be traced to one vacancy diffusion coefficient D. For the sinks, write

  k1 = S D    (23)

This defines the sink strength S, with the unit 1/area. It is taken as constant.

For pairing, assume that two vacancies combine as soon as their distance reaches a capture radius R. They diffuse independently, without forces between them. Their mean-square displacements are 6Dt each and add up to 12Dt for the relative position, so the relative diffusion coefficient is 2D.

Place the origin on one chosen vacancy. Assume that the density c(r) of the others around it is steady, is zero at r = R, and tends to n far away, and that sinks and other pairings do not alter this local profile. The steady diffusion equation is then

  d/dr (r² dc/dr) = 0    (24)

and its solution with these boundary values is

  c(r) = n (1 − R/r)    (25)

The number of vacancies arriving at the chosen one per time is

  4πr² (2D) dc/dr = 8πRD n    (26)

It does not depend on r, as a steady flow requires. Multiplying by the density n of chosen vacancies counts each pair twice, so the event rate per volume is 4πRD n². Each event removes two single vacancies, so the loss is 8πRD n², and

  k2 = 8πRD    (27)

The factor 1/2 for double counting and the factor 2 for the two lost vacancies cancel. Inserting (23) and (27) in (2) gives

  y = 8πR n0/S    (28)

The diffusion coefficient has dropped out. At fixed R, S and n0, a larger D shortens the decay but leaves the final yields unchanged.

This lets premise (d) be relaxed for the yields. Suppose D varies with time while R and S stay fixed and the local profile (25) follows the changes. Use θ = ∫₀ᵗ D dt′ as the new clock. Equation (1) becomes −dn/dθ = S n + 8πR n², which has the same form with constant coefficients. The final yields are again (18) and (19) with y from (28), provided θ grows without bound.


8. Numerical illustration: a model gold contact film

The film is a model of quenched gold that obeys all premises above. Its parameters are assumed round values, and the results belong to this model:

- density of lattice sites: 6 × 10²² cm⁻³ (assumed)
- fraction of sites vacant after the quench: 10⁻⁶ (assumed)
- capture radius: R = 0.5 nm (assumed)
- sink strength: S = 2 × 10¹⁰ cm⁻² (assumed)
- vacancy diffusion coefficient at the annealing temperature: D = 10⁻¹³ cm²/s (assumed)

Step 1, initial density. The product of site density and vacant fraction is n0 = 6.00 × 10¹⁶ cm⁻³.

Step 2, rate coefficients. Equation (23) gives k1 = 0.00200 s⁻¹, and (27) gives k2 = 1.26 × 10⁻¹⁹ cm³/s.

Step 3, the ratio. Equation (2) gives y = 3.77. This exceeds 1, so pairing is the faster loss at the start. It also exceeds the equal-share value 2.51, so pairing takes the larger share in the end.

Step 4, characteristic times. The half-life from (12) is 95.2 s, against 347 s for sinks alone. The sinks become the faster loss at t× = 229 s, from (13).

Step 5, course of the decay. Equations (9), (17) and (15) give these fractions of the initial vacancies:

  t = 100 s: single 0.486, lost to sinks 0.138, paired 0.375
  t = 500 s: single 0.109, lost to sinks 0.323, paired 0.568
  t = 2000 s: single 0.004, lost to sinks 0.411, paired 0.586

Step 6, final yields. Equation (18) gives φ1(∞) = ln(1 + y)/y = 0.414, and (19) gives φ2(∞) = 0.586. The number of divacancies formed is n0 φ2(∞)/2 = 1.76 × 10¹⁶ cm⁻³.